## Gate tuning of a clamped two-dimensional drum: softening against hardening

### Model and conventions

A conducting two-dimensional channel layer is clamped over a circular hole of radius $a$, at height $d$ above a superconducting electrode. Its areal mass is $s$, its built-in isotropic tension $T$ (force per length), its two-dimensional Young modulus $Y$ (also force per length) and its Poisson ratio $\nu$. The deflection $w$ is positive towards the electrode. The premises are:

- $d\ll a$, small slopes, and the local parallel-plate capacitance $\varepsilon_0/(d-w)$ per area.
- Layer and electrode are equipotentials at a fixed potential difference $V$. If a microwave voltage of amplitude $V_1$ and period much shorter than the mechanical one is added, $V^2$ denotes the time average $V_{\rm dc}^2+V_1^2/2$.
- Bending stiffness, damping and in-plane inertia are left out.

The fundamental mode is axisymmetric. Write $x=r/a$ and let a subscript $x$ denote a derivative.

### The energy and its dimensionless groups

Let $N$ be the radial tension added by stretching. In-plane equilibrium and compatibility of strains give

$$(x^3N_x)_x=-\frac{Y}{2a^2}\,x\,w_x^2 ,\qquad N_x(1)+(1-\nu)N(1)=0,$$

where the second relation states that the rim has no in-plane displacement. With $g(x)=\int_0^x t\,w_t^2\,dt$, one integration yields $x^3N_x=-Yg/(2a^2)$, and the rim condition yields $N(1)=Yg(1)/[2a^2(1-\nu)]$. The stretching energy is $\frac{\pi}{2}\int_0^1 N g_x\,dx$. Integration by parts turns it into

$$U_s=\frac{\pi Y}{4a^2}\left[\frac{g(1)^2}{1-\nu}+\int_0^1\frac{g^2}{x^3}\,dx\right].$$

Now set $w=d\,y(x)$ and let $g$ be formed from $y$. The total energy at fixed voltage, divided by $\pi Td^2$, is

$$u[y]=\int_0^1 x y_x^2\,dx+\frac{\gamma}{4}\left[\frac{g(1)^2}{1-\nu}+\int_0^1\frac{g^2}{x^3}dx\right]-\lambda\int_0^1\frac{x\,dx}{1-y},$$

$$\lambda=\frac{\varepsilon_0V^2a^2}{Td^3},\qquad \gamma=\frac{Yd^2}{Ta^2}.$$

The kinetic energy in the same unit is $(sa^2/T)\int x\dot y^2dx$. Hence

$$\Omega^2\equiv\frac{s\,a^2\omega^2}{T}=F(\lambda,\gamma,\nu).$$

Dimensional counting alone would also permit the group $d/a$; the small-slope energy removes it. The load is measured by $\lambda$, and $\gamma$ compares the tension from a deflection of order $d$ with the built-in tension. The areal mass sets the frequency scale, $\omega\propto s^{-1/2}$, and moves no crossover.

### Small voltage: the first two corrections

At $\lambda=0$ the mode is $\eta=J_0(jx)$, with $j=$ 2.4048 the first zero of $J_0$, and $\Omega^2=j^2$. To first order in $\lambda$ the static shape obeys $-2(xy_x)_x=\lambda x$, so

$$y_0=\frac{\lambda}{8}(1-x^2).$$

Insert $y=y_0+\epsilon\eta$ in $u$. The coefficient of $\epsilon^2$, divided by $\int x\eta^2dx=J_1(j)^2/2$, gives $\Omega^2$ through order $\lambda^2$. The mode shape needs no correction at this order, because the term of order $\lambda$ in the stiffness is the same at every $x$ and mixes no modes.

**Electrostatic part.** The coefficient is $-\lambda\langle(1-y_0)^{-3}\rangle=-\lambda-3\lambda\langle y_0\rangle-\dots$, where the average has weight $x\eta^2$. Since $\langle 1-x^2\rangle=\frac23(1+1/j^2)$, the second term is $-\frac14(1+1/j^2)\lambda^2$.

**Stretching part.** With $b=\lambda/8$,

$$g=b^2x^4+4\epsilon b\,x^2J_2(jx)+\epsilon^2g_2,\qquad g_2=j^2\int_0^x tJ_1(jt)^2dt .$$

The required integrals, with $J_0(j)=0$, are

$$g_2(1)=\frac{j^2}{2}J_1(j)^2,\qquad \int_0^1xg_2\,dx=\left(\frac{j^2}{6}-\frac13\right)J_1(j)^2,$$

$$J_2(j)^2=\frac{4}{j^2}J_1(j)^2,\qquad \int_0^1xJ_2(jx)^2dx=\frac12\left(1-\frac4{j^2}\right)J_1(j)^2 .$$

The contribution to $\Omega^2$ is therefore $K\gamma b^2$, where

$$K=\frac12\left[\frac{j^2+64/j^2}{1-\nu}+\frac{j^2}{3}+\frac{22}{3}-\frac{32}{j^2}\right].$$

Together,

$$\Omega^2=j^2-\lambda+B\lambda^2+O(\lambda^3),\qquad B=\frac{K\gamma}{64}-\frac14\left(1+\frac1{j^2}\right),$$

or, in dimensional form,

$$s\omega^2=\frac{j^2T}{a^2}-\frac{\varepsilon_0V^2}{d^3}+\varepsilon_0^2V^4\left[\frac{KY}{64T^2d^4}-\left(1+\frac1{j^2}\right)\frac{a^2}{4Td^6}\right]+O(V^6).$$

At order $V^2$ there is capacitive softening alone. Stretching enters at order $V^4$, because the static deflection is proportional to $V^2$ and the added tension to its square. The same deflection also narrows the gap, which softens the drum at order $V^4$. The net fourth-order term is a hardening if

$$\gamma>\gamma_*=\frac{16(1+1/j^2)}{K}.$$

### Where softening turns into hardening

For $\gamma\gg\gamma_*$ the two retained corrections balance at small $\lambda$. The minimum of $\Omega^2$ and the return to its zero-voltage value lie at

$$\lambda_m=\frac1{2B}\to\frac{32}{K\gamma},\qquad \lambda_r=2\lambda_m .$$

There $\lambda\sim1/\gamma$. Further corrections carry extra factors of $\lambda$ or $\gamma\lambda^2$, both of order $1/\gamma$, so the balance is consistent. In dimensional form $\varepsilon_0V_m^2\to32T^2d/(KY)$: the radius drops out, and the voltage of the minimum is proportional to $T$.

### Large deflection: a one-coordinate model

For larger loads take the trial shape $y=\zeta(1-x^2)$, where $\zeta$ is the central deflection divided by $d$. This replaces the membrane by a model with one coordinate, and the results of this section belong to that model. With

$$\mu=\frac{7-\nu}{1-\nu},\qquad L(\zeta)=-\frac{\ln(1-\zeta)}{\zeta},$$

the energy becomes $u=\zeta^2+\mu\gamma\zeta^4/24-\lambda L/2$. Equilibrium and the frequency $\Omega^2=3\,d^2u/d\zeta^2$ give a curve with parameter $\zeta$:

$$\lambda=\frac{4\zeta+\mu\gamma\zeta^3/3}{L'(\zeta)},\qquad \Omega^2=6+\frac32\mu\gamma\zeta^2-\frac32\lambda L''(\zeta).$$

**Onset of stretching control.** The two mechanical terms of $\Omega^2$ are equal at $\zeta_s=2/\sqrt{\mu\gamma}$. With the small-deflection load, $L'(0)=\frac12$, this corresponds to

$$\lambda_s=\frac{64}{3\sqrt{\mu\gamma}} .$$

**Stretching-controlled window.** For $1/\sqrt{\mu\gamma}\ll\zeta\ll1$ the leading deflection is $\zeta_0=[3\lambda/(2\mu\gamma)]^{1/3}$. Two corrections follow from the curve.

1. Built-in tension lowers the deflection by the relative amount $4/(\mu\gamma\zeta_0^2)$. The stretching term of $\Omega^2$ falls by 12, and the direct tension term adds 6. The net change is $-6$.
2. Since $L'=\frac12+\frac23\zeta+\dots$, the growing load raises $\zeta$ by the relative amount $4\zeta_0/9$, and the stretching term by $8\zeta_0/9$. Capacitive softening, $-\lambda$, removes $4\zeta_0/9$.

Thus

$$\Omega^2=\frac32\mu\gamma\zeta_0^2\left[1+\frac49\zeta_0-\frac4{\mu\gamma\zeta_0^2}+\dots\right].$$

The leading term gives $\omega^2\propto V^{4/3}$, or $\omega\propto V^{2/3}$. In this window a small increase $\delta T$ of built-in tension at fixed voltage lowers the frequency, by $6\,\delta T/a^2$ in $s\omega^2$: the static stretching that it suppresses is worth twice the stiffness that it adds.

**Pull-in.** The equilibrium is lost where $\lambda(\zeta)$ has its maximum, and there $\Omega^2=0$. The two limits are

$$\lambda_{\rm pi}\to\max_\zeta\frac{4\zeta}{L'}=\text{1.65}\quad(\gamma\to0),\qquad \lambda_{\rm pi}\to\frac{\mu\gamma}{3}M,\quad M=\max_\zeta\frac{\zeta^3}{L'}=\text{0.149}\quad(\gamma\to\infty).$$

They cross at $\mu\gamma=$ 33.3. The first limit lies below $\lambda=j^2$, where the law of order $V^2$ would place the vanishing of the frequency. That law therefore cannot be extrapolated to pull-in.

### Scaling with each parameter

| Crossover | $\lambda$ | $\varepsilon_0V^2$ |
|---|---|---|
| Frequency minimum, $\gamma\gg\gamma_*$ | $32/(K\gamma)$ | $32T^2d/(KY)$ |
| Stretching control, $\mu\gamma\gg1$ | $64/(3\sqrt{\mu\gamma})$ | $64T^{3/2}d^2/(3a\sqrt{\mu Y})$ |
| Pull-in, $\gamma\to\infty$ | $\mu\gamma M/3$ | $\mu MYd^5/(3a^4)$ |

- **Tension.** As $T\to\infty$ at fixed $V$, $s\omega^2$ tends to $j^2T/a^2-\varepsilon_0V^2/d^3$; the corrections fall as $1/T$ (gap narrowing) and $1/T^2$ (stretching). As $T\to0$ inside the stretching-controlled window, the $V^{4/3}$ law remains.
- **Gap.** While $d\ll a$ holds, increasing $d$ weakens softening as $d^{-3}$, stretching as $d^{-4}$ and gap narrowing as $d^{-6}$. Reducing $d$ at fixed $V$ raises $\lambda$ and lowers $\gamma$, which leads towards pull-in.
- **Radius.** The $V^2$ softening and the $V^4$ stretching term do not depend on $a$, whereas the gap-narrowing term grows as $a^2$. The net $V^4$ term changes sign at $a_*=d\sqrt{Y/(\gamma_*T)}$ and is a softening for wider drums.
- **Modulus.** The $V^4$ hardening is linear in $Y$; in the stretching-controlled window $\omega^2\propto Y^{1/3}$.

### Numbers for a model drum

The following parameters are assumed and define a model layer: $a=$ 5000 nm, $d=$ 300 nm, $T=$ 0.05 N/m, $Y=$ 500 N/m, $\nu=$ 0.25 and $s=$ 3 × 10⁻⁵ kg/m². They give $K=$ 13.1, $\gamma=$ 36 and $\gamma_*=$ 1.43, so the fourth-order term hardens the drum. The sign change would need a radius of 2.51 × 10⁴ nm.

The zero-voltage frequency is $\omega/2\pi=$ 3.13 × 10⁶ Hz. At the minimum it has fallen by 9560 Hz. The crossovers are:

| Point on the tuning curve | $\lambda$ | $V$ (volt) |
|---|---|---|
| Minimum, from $1/(2B)$ | 0.0707 | 0.657 |
| Return to the zero-voltage frequency, from $1/B$ | 0.141 | 0.929 |
| Onset of stretching control, $\lambda_s$ | 1.19 | 2.69 |
| Highest frequency, one-coordinate model | 13.6 | 9.11 |
| Pull-in, one-coordinate model | 17.3 | 10.3 |

The one-coordinate curve has its own minimum at $\lambda=$ 0.0666, which agrees with $1/(2B)$ to within one part in ten. Its highest frequency is 3.41 times its zero-voltage value, at a central deflection of 0.527 gap widths. Pull-in follows at 0.703 gap widths. With rising voltage the model drum thus softens, hardens, and softens again until its equilibrium is lost.